# Tien-Gordon Direct Current Through a Harmonically Driven Tunnel Barrier

## A single pair of levels

Take one level of energy $\varepsilon_l$ on the left of a barrier and one of energy $\varepsilon_r$ on the right, coupled by a small matrix element $T$. A voltage

$$V(t)=V_0+V_1\cos\omega t$$

raises the left level by $eV(t)$, with $e>0$. An electron starts on the left. To first order in $T$, its amplitude on the right at time $t$ is

$$a(t)=-\frac{iT}{\hbar}\int_0^t ds\;e^{i(\varepsilon_r-\varepsilon_l-eV_0)s/\hbar}\,e^{-i\alpha\sin\omega s},\qquad \alpha=\frac{eV_1}{\hbar\omega}.$$

The last factor comes from the accumulated phase $\frac1\hbar\int_0^s eV_1\cos\omega s'\,ds'=\alpha\sin\omega s$. It is periodic, so it is a sum of harmonics, and their coefficients are Bessel functions:

$$e^{-i\alpha\sin\omega s}=\sum_n J_n(\alpha)e^{-in\omega s}.$$

The integrand now contains the frequencies $(\varepsilon_r-\varepsilon_l-eV_0-n\hbar\omega)/\hbar$. If one of them vanishes, its term grows as $t$ while the others stay bounded. After many periods, but while $|a|\ll1$,

$$|a(t)|^2\simeq J_n^2(\alpha)\,|T|^2t^2/\hbar^2 .$$

This is the undriven result at the voltage $V_0+n\hbar\omega/e$, multiplied by $J_n^2$. The theorem extends it to two electrodes with continuous spectra and Fermi occupations.

## Assumptions and theorem

The Hamiltonian is

$$H=H_L+eV(t)N_L+H_R+\sum_{lr}\left(T_{lr}c_r^\dagger c_l+\text{h.c.}\right).$$

Here $H_L$ and $H_R$ describe independent electrons with energies $\varepsilon_l$ and $\varepsilon_r$, each measured from the Fermi level of its own electrode. I call these energies labels. $N_L$ counts the electrons on the left, and sums over states include spin. Current is positive when electrons go from left to right. The assumptions are:

1. The ac potential is uniform inside each electrode.
2. Each electrode stays in equilibrium in its own frame, with occupations $f_l=f(\varepsilon_l)$ and $f_r=f(\varepsilon_r)$.
3. $T_{lr}$ depends on the labels of the two states and has no separate dependence on $V(t)$.
4. The circuit imposes $V(t)$.
5. The spectra are continuous, and second order in $T_{lr}$ suffices.

**Theorem.** Under these assumptions the time-averaged current is

$$\boxed{I_{dc}=\sum_{n=-\infty}^{\infty}J_n^2\!\left(\frac{eV_1}{\hbar\omega}\right)I_0\!\left(V_0+\frac{n\hbar\omega}{e}\right)}$$

where the static current of the same junction is

$$I_0(V)=\frac{2\pi e}{\hbar}\sum_{lr}|T_{lr}|^2(f_l-f_r)\,\delta(\varepsilon_r-\varepsilon_l-eV).$$

## Three lemmas

**Lemma 1 (the drive becomes a phase).** In a suitable gauge the term $eV(t)N_L$ disappears and $T_{lr}$ becomes $T_{lr}e^{-i\Phi(t)}$, with $\Phi(t)=eV_0t/\hbar+\alpha\sin\omega t$.

*Proof.* Transform the states by $U=e^{i\Phi N_L}$. The new Hamiltonian is

$$H'=UHU^\dagger+i\hbar\dot UU^\dagger=UHU^\dagger-\hbar\dot\Phi N_L .$$

Since $\hbar\dot\Phi=eV(t)$, the last term cancels the drive. $H_L$ and $H_R$ conserve $N_L$ and are unchanged. As $c_l$ lowers $N_L$ by one, $Uc_lU^\dagger=e^{-i\Phi}c_l$, which gives the stated phase. ∎

The uniform shift commutes with $H_L$. It therefore changes neither the left orbitals nor their occupations, which is why assumptions 1 and 2 fit together.

**Lemma 2 (average of the phase).** With $\langle\cdot\rangle$ the average over one period of $t$,

$$\left\langle e^{-i\alpha[\sin\omega t-\sin\omega(t-s)]}\right\rangle=\sum_nJ_n^2(\alpha)e^{-in\omega s}.$$

*Proof.* The generating function of the Bessel functions is $e^{\alpha(u-1/u)/2}=\sum_nJ_n(\alpha)u^n$. Setting $u=e^{-i\theta}$ gives $u-1/u=-2i\sin\theta$, hence $e^{-i\alpha\sin\theta}=\sum_nJ_ne^{-in\theta}$. Use this for $\theta=\omega t$ and its complex conjugate for $\theta=\omega(t-s)$. The product is

$$\sum_{nm}J_nJ_m\,e^{-i(n-m)\omega t}e^{-im\omega s}.$$

Averaging over $t$ leaves $n=m$. ∎

**Lemma 3 (second-order current).** Under assumptions 2 and 5,

$$I(t)=\frac{2e}{\hbar^2}\,\mathrm{Re}\sum_{lr}|T_{lr}|^2(f_l-f_r)\int_0^\infty ds\,e^{-\eta s}e^{-i(\varepsilon_r-\varepsilon_l)s/\hbar}e^{i[\Phi(t)-\Phi(t-s)]},$$

where $\eta\to0^+$ after the spectra are made continuous.

*Proof.* In the interaction picture the tunnelling term is $A(t)+A^\dagger(t)$, with

$$A(t)=\sum_{lr}T_{lr}e^{-i\Phi(t)}e^{i(\varepsilon_r-\varepsilon_l)t/\hbar}c_r^\dagger c_l .$$

$A$ adds one electron on the right, so $[A,N_R]=-A$ and

$$\dot N_R=\frac i\hbar[A+A^\dagger,N_R]=\frac i\hbar(A^\dagger-A).$$

Linear response of this operator to the tunnelling term gives

$$\langle\dot N_R\rangle=-\frac i\hbar\int_0^\infty ds\,e^{-\eta s}\left\langle[\dot N_R(t),A(t-s)+A^\dagger(t-s)]\right\rangle .$$

The prefactors combine to $(-i/\hbar)(i/\hbar)=1/\hbar^2$. Commutators of two $A$ or of two $A^\dagger$ have no mean value in states of fixed particle numbers. Two terms remain, $[A^\dagger(t),A(t-s)]$ and $-[A(t),A^\dagger(t-s)]$. The second is the Hermitian conjugate of the first, so together they give twice the real part. The mean value for one pair of states is

$$\langle[c_l^\dagger c_r,c_r^\dagger c_l]\rangle=f_l(1-f_r)-f_r(1-f_l)=f_l-f_r ,$$

in which the Pauli products $f_lf_r$ cancel. Inserting the phases of $A^\dagger(t)$ and $A(t-s)$ and multiplying by $e$ gives the lemma. ∎

## Proof of the theorem

By Lemma 1,

$$\Phi(t)-\Phi(t-s)=eV_0s/\hbar+\alpha[\sin\omega t-\sin\omega(t-s)].$$

Average Lemma 3 over a period. The complex conjugate of Lemma 2 replaces the oscillating factor by $\sum_nJ_n^2e^{in\omega s}$. With $\Delta_n=\varepsilon_r-\varepsilon_l-eV_0-n\hbar\omega$, the remaining integral is

$$\mathrm{Re}\int_0^\infty ds\,e^{-\eta s-i\Delta_ns/\hbar}=\frac{\eta}{\eta^2+(\Delta_n/\hbar)^2}\longrightarrow\pi\hbar\,\delta(\Delta_n).$$

The prefactor becomes $(2e/\hbar^2)\pi\hbar=2\pi e/\hbar$, so

$$I_{dc}=\sum_nJ_n^2\,\frac{2\pi e}{\hbar}\sum_{lr}|T_{lr}|^2(f_l-f_r)\,\delta(\varepsilon_r-\varepsilon_l-eV_0-n\hbar\omega).$$

For $V_1=0$ only $J_0^2(0)=1$ survives, and this is $I_0(V_0)$. In general the inner sum is $I_0$ at $V_0+n\hbar\omega/e$. ∎

**Remark (what is shifted).** The occupations depend on labels, so the net static current is shifted as a whole, its backward flow included. If $V_0+n\hbar\omega/e$ is negative, the term drives electrons backwards or not at all, because $f$ decreases with energy. In a junction with $I_0(-V)=-I_0(V)$, the terms $n$ and $-n$ cancel at $V_0=0$ and there is no direct current.

**Remark (a modulated matrix element).** If assumption 3 fails through a common factor, $T_{lr}\to T_{lr}g(t)$ with $g$ repeating after each period of the drive, the same proof holds with $g(t)e^{-i\alpha\sin\omega t}=\sum_nb_ne^{-in\omega t}$. The weights become $|b_n|^2$, and the static current beside them is the one computed with $g=1$.

## Limits

**Weak drive.** For $\alpha\ll1$, $J_0^2\simeq1-\alpha^2/2$ and $J_{\pm1}^2\simeq\alpha^2/4$. With $q=\hbar\omega/e$ and $\alpha q=V_1$,

$$I_{dc}-I_0(V_0)\simeq\frac{V_1^2}{4}\,\frac{I_0(V_0+q)-2I_0(V_0)+I_0(V_0-q)}{q^2}.$$

Rectification is set by a finite difference over one photon energy, which becomes $I_0''$ when $I_0$ is smooth on that scale.

**Slow drive.** Hold $V_1$ fixed and let $\omega\to0$. Consider one Fourier component $e^{ikV}$ of the static current. In Lemma 2 write

$$\sin\omega t-\sin\omega(t-s)=2\sin(\omega s/2)\cos(\omega t-\omega s/2).$$

The average over $t$ is then $J_0(2\alpha\sin(\omega s/2))$. Setting $\omega s=-kq$, and using that $J_0$ is even,

$$\sum_nJ_n^2(\alpha)e^{iknq}=J_0\!\left(2\alpha\sin\frac{kq}{2}\right)\longrightarrow J_0(kV_1)=\left\langle e^{ikV_1\cos\omega t}\right\rangle .$$

Each component tends to its classical time average, and so does a static current composed of them.

**Proposition (first quantum correction).** Expand a smooth $I_0$ in its derivatives at $V_0$. The term of lowest derivative by which the Bessel sum differs from the classical average $\langle I_0(V(t))\rangle$ is

$$\frac{V_1^2}{48}\left(\frac{\hbar\omega}{e}\right)^2I_0''''(V_0).$$

*Proof.* Let $g(\theta)=e^{-i\alpha\sin\theta}$, whose Fourier coefficients are $J_n$. Parseval's theorem for $g$ gives $\sum J_n^2=1$. For $g'=-i\alpha\cos\theta\,g$ it gives $\sum n^2J_n^2=\alpha^2/2$. The second derivative is $g''=(i\alpha\sin\theta-\alpha^2\cos^2\theta)g$, so

$$\sum_nn^4J_n^2=\langle\alpha^2\sin^2\theta+\alpha^4\cos^4\theta\rangle=\frac{\alpha^2}{2}+\frac{3\alpha^4}{8}.$$

Odd moments vanish because $J_{-n}^2=J_n^2$. Expanding $I_0(V_0+nq)$ in powers of $nq$,

$$I_{dc}=I_0+\frac{V_1^2}{4}I_0''+\frac{I_0''''}{24}\left(\frac{3V_1^4}{8}+\frac{V_1^2q^2}{2}\right)+\dots$$

The classical average has the same terms without $V_1^2q^2/2$, since $\langle\cos^2\rangle=1/2$ and $\langle\cos^4\rangle=3/8$. ∎

This term suffices when both $V_1$ and $q$ are small on the voltage scale over which $I_0$ curves. For larger $V_1$, higher derivatives also contribute at order $q^2$. A static current that is a cubic polynomial in $V$ shows no quantum correction, however large the photon.

## A junction where the classical average fails

Let each electrode be a tight-binding chain with hopping $\gamma$, joined at the ends by a weak link $\lambda\gamma$. The end-site Green function of a half-infinite chain repeats itself when a site is added: $G=1/(\varepsilon-\gamma^2G)$. Its retarded solution gives the end-site density of states $\rho=-\mathrm{Im}\,G/\pi=\sqrt{4\gamma^2-\varepsilon^2}/(2\pi\gamma^2)$ for $|\varepsilon|<2\gamma$. The two bands cease to overlap at $e|V|=4\gamma$, where $I_0$ vanishes.

Choose $eV_0=0.8\gamma$, $eV_1=\hbar\omega=2.5\gamma$ and $k_BT=0.1\gamma$, so $\alpha=1$. The shifted voltages inside the window are $-1.7$, $0.8$ and $3.3$ in units of $\gamma/e$. The classical average instead samples the whole interval from $-1.7$ to $3.3$. All chain currents here are for one spin direction; including spin doubles them. In units of $\lambda^2e\gamma/\hbar$, the Bessel sum is 0.152 and the classical average 0.012.

As an independent test, two chains of 80 sites were evolved under the oscillating potential itself, and the charge transferred over whole periods was counted. The result is 0.1514 for $\lambda=0.04$ and 0.1458 for $\lambda=0.12$, against 0.1521 from the sum. The deficits are 0.4% and 4% of the sum. Their ratio is close to $(0.12/0.04)^2=9$, as expected if the next order adds a relative correction proportional to $\lambda^2$.

## Static current of an oxide barrier

Let an oxide of thickness $L$, barrier height $\phi$ and isotropic tunnelling mass $m$ separate two metals, and let the potential drop sit at mid-plane. An electron with left label $\varepsilon$ has total energy $\varepsilon+eV$. In the left half the barrier top is at $\phi+eV$, so it lies $\phi-\varepsilon$ above the electron. In the right half the top is at $\phi$, which is $\phi-(\varepsilon+eV)$ above it, and $\varepsilon+eV$ is the right label. Each half therefore involves one label and no separate $V$, as assumption 3 requires. With conserved transverse wave vector $k$,

$$\kappa_l^2=\frac{2m(\phi-\varepsilon)}{\hbar^2}+k^2,\qquad \kappa_r^2=\frac{2m(\phi-\varepsilon-eV)}{\hbar^2}+k^2 .$$

The WKB transmission, with its prefactor set to one, is $e^{-L(\kappa_l+\kappa_r)}$. In one dimension velocity and density of states cancel, leaving $2e/h$ per unit energy with spin, so

$$j_0(V)=\frac{2e}{h}\int d\varepsilon\,[f(\varepsilon)-f(\varepsilon+eV)]\,G,\qquad G=\int_0^\infty\frac{k\,dk}{2\pi}e^{-L(\kappa_l+\kappa_r)} .$$

Put $s=\kappa_l+\kappa_r$. The difference $c=\kappa_l^2-\kappa_r^2$ does not depend on $k$, and $\kappa_l-\kappa_r=c/s$. Hence $\kappa_l=\frac12(s+c/s)$ and

$$k\,dk=\kappa_l\,d\kappa_l=\tfrac14\left(s+\frac cs\right)\left(1-\frac c{s^2}\right)ds=\tfrac14\left(s-\frac{c^2}{s^3}\right)ds .$$

With $s_0$ the value of $s$ at $k=0$ and $E_3(x)=\int_1^\infty e^{-xu}u^{-3}du$,

$$G=\frac1{8\pi}\left[e^{-Ls_0}\left(\frac{s_0}{L}+\frac1{L^2}\right)-\frac{c^2}{s_0^2}E_3(Ls_0)\right].$$

## Worked example: HfO2 between metals

Take $L=2.0$ nm, $\phi=2.0$ eV, $m=0.20\,m_0$ and 300 K. The barrier height and mass are rough values for HfO2 against TiN; the oxide is chosen thin so that the tunnel current is large. The bias is $V_0=0.20$ V and the amplitude $V_1=0.20$ V. At 28.3 THz, in the infrared, the photon energy is 0.117 eV and $\alpha=0.20/0.117=1.71$. The main terms are:

| $n$ | $J_n^2$ | voltage (V) | $j_0$ (A/cm²) | product |
|---|---|---|---|---|
| −2 | 0.0806 | −0.034 | −87.2 | −7.0 |
| −1 | 0.3344 | 0.083 | 212.8 | 71.2 |
| 0 | 0.1544 | 0.200 | 521.5 | 80.5 |
| 1 | 0.3344 | 0.317 | 851.6 | 284.8 |
| 2 | 0.0806 | 0.434 | 1217.5 | 98.1 |

These five add to 527.6 A/cm². The terms $n=\pm3$ add $12.2-2.9=9.3$, those with $n=\pm4$ add 0.5, and the full sum is 537.4 A/cm². The static value is 521.5, so the drive rectifies 15.9 A/cm², or 3.0% of the static current.

The one-photon term is 3.5 times the zero-photon term, yet the total is nearly classical. The classical average is 537.27 A/cm², and the quantum excess of 0.096 A/cm² is 0.6% of the rectified part. The fourth-derivative formula gives 0.093. Over the voltages of the main sidebands the static curve is close to a cubic, and for a cubic the moment sums give exactly the classical average. At 5 GHz, with the same voltages, $\alpha=9672$ and the sum over thousands of sidebands agrees with the classical average to all printed digits.

**Where the field drops.** In a real oxide the field is spread through the thickness. To size this, the driven barrier was solved as a multichannel scattering problem for an electron arriving at normal incidence at the left Fermi level. The leads had the oxide mass and a band bottom 5 eV below the Fermi level. Each sideband was compared with $J_n^2$ times the static transmission at the shifted voltage, for the same field profile. The worst discrepancy, relative to the largest sideband, is 0.04% for a mid-plane drop and 0.4% for a uniform field. The drive-induced change of total transmission exceeds the formula by 0.08% and 0.5% respectively.

For the rectified current, assumption 3 is thus good to about 0.5% here even for a uniform field. That error is comparable to the quantum excess found above, so with a spread field the formula does not determine the excess itself. The traversal time $\tau=mL/\hbar\kappa$, with $\kappa=\sqrt{2m\phi}/\hbar=3.24$ nm⁻¹, is 1.07 fs, so $\omega\tau=0.19$. At higher frequencies and the same $V_1$, the uniform-field error in the drive-induced change grows steadily, from 0.5% here to 2% at $\omega\tau=0.38$ and 15% at $\omega\tau=0.95$. A plausible reason is that the field then changes while the electron is under the barrier.

**The real device.** The absolute current is far less certain than the Bessel weights:

- Raising the mass-dependent transmission by taking $0.15\,m_0$ multiplies the driven current by 4.9.
- A charge midway between two conducting planes has images of alternating sign at distances $jL$, which lower its energy by $e^2\ln2/(4\pi\epsilon_0\epsilon_\infty L)$. For a rough optical permittivity $\epsilon_\infty=4$ this is 0.125 eV. Lowering the whole barrier by that amount multiplies the current by 1.47. The lowering is greater near the electrodes, so this factor is too small: the full image profile in the same WKB model gives a factor of about 5.
- The WKB prefactor matters too. At the left Fermi level $\kappa_r=3.24\sqrt{0.9}=3.07$ nm⁻¹, and $e^{-2.0(3.24+3.07)}\approx3.3\times10^{-6}$. The scattering solution gives $1.04\times10^{-5}$, about three times more, for its own choice of leads. A constant prefactor would cancel from the 3.0% ratio, but the real one varies with energy and lowers the ratio to about 2.3% for these leads. A uniform field in place of the mid-plane drop, with the prefactor again set to one, gives about 2.7%. With both the scattering prefactor and the uniform field, the ratio is about 2.1%.
- Warming to 358 K raises the current by 0.5% in this elastic model. Traps, phonons and any interfacial layer are left out, and their effect is not sized here.

A static leakage of some 500 A/cm² is far above what a storage capacitor can tolerate; the example is a thin rectifying junction. Its peak field, $0.40\text{ V}/2.0\text{ nm}=2.0$ MV/cm, lies below the rough breakdown field of thin HfO2, about 5 MV/cm. Harder conditions come from the alternating current, first of all for assumption 4. The displacement current amplitude $\omega\epsilon_0\epsilon_\infty V_1/L$ is $6.3\times10^7$ A/cm², about $10^5$ times the direct current. Lattice vibrations of the oxide can lower the permittivity at this frequency, and with it this current, by roughly a factor of two, but the current remains far larger than the direct current. The source must supply it to maintain 0.20 V across the oxide, and the theorem takes that voltage as given. The same current strains assumptions 1 and 2. In TiN with a rough resistivity of 100 µΩ cm, it drops about 0.03 V across 50 nm of electrode and, before heat escapes, warms the metal by tens of kelvin per nanosecond. The wave guided along such a thin junction is also shorter than about 1 µm, so the voltage is uniform only over a much narrower junction. The example therefore describes a small junction under short pulses or strong cooling. The numerical output below lists the sidebands up to $n=\pm4$ and intermediate values.

## Values computed for the example and the checks

```
chain: V0, V1, photon, kT = 0.8, 2.5, 2.5, 0.1 (hopping)
chain: Bessel sum / link^2          = 0.15210 (e hopping/hbar)
chain: time evolution, link 0.04    = 0.15143 (same unit)
chain: time evolution, link 0.12    = 0.14584 (same unit)
chain: classical time average       = 0.01201 (same unit)
oxide thickness                     = 2.0 nm
barrier height                      = 2.0 eV
tunnelling mass                     = 0.20 m0
temperature                         = 300 K
bias V0 and amplitude V1            = 0.20 V, 0.20 V
infrared frequency                  = 28.3 THz
photon energy                       = 0.11704 eV
alpha                               = 1.7088
decay constant at Fermi level       = 3.240 1/nm
n, J_n^2, shifted voltage (V), static J (A/cm2), product (A/cm2):
  -4  0.00037  -0.2682  -710.269  -0.261
  -3  0.00745  -0.1511  -390.747  -2.911
  -2  0.08061  -0.0341  -87.186  -7.028
  -1  0.33439  +0.0830  +212.840  +71.171
  +0  0.15436  +0.2000  +521.512  +80.499
  +1  0.33439  +0.3170  +851.615  +284.769
  +2  0.08061  +0.4341  +1217.462  +98.134
  +3  0.00745  +0.5511  +1636.007  +12.189
  +4  0.00037  +0.6682  +2128.282  +0.781
static J at V0                      = 521.5122 A/cm2
driven dc J, Bessel sum             = 537.3627 A/cm2
rectified part                      = 15.8505 A/cm2
classical time average              = 537.2670 A/cm2
quantum minus classical             = 0.09564 A/cm2
fourth-derivative estimate of it    = 0.09253 A/cm2
clock frequency                     = 5.0 GHz
clock photon energy                 = 20.678 micro-eV
clock alpha                         = 9672.0
clock dc J, Bessel sum              = 537.2670 A/cm2
mid-plane drop: static transmission = 1.037e-05
  worst sideband error / largest sideband = 0.044 %
  error of total driven transmission      = +0.002 %
  drive-induced change, solved / formula  = 1.0008
uniform drop: static transmission = 1.035e-05
  worst sideband error / largest sideband = 0.384 %
  error of total driven transmission      = +0.012 %
  drive-induced change, solved / formula  = 1.0053
traversal time, omega x time        = 1.066 fs, 0.190
optical permittivity (rough input)  = 4.0
image lowering at mid-plane         = 0.1248 eV
driven J factor from that lowering  = 1.470
driven J factor for mass 0.15 m0    = 4.898
driven J factor at 358 K            = 1.0047
displacement current amplitude      = 6.298e+07 A/cm2
displacement / driven dc current    = 1.172e+05
peak oxide field                    = 2.00 MV/cm
```
